# Electronic polarizability of water from its refractive index and density: a numerical check

```python
# Result under test: the polarizability volume of a water molecule,
#   alpha = 3/(4 pi N) * (n^2 - 1)/(n^2 + 2),
# n = refractive index, N = molecules per cubic angstrom, alpha in cubic angstrom.
# Dipole fields are written as p/r^3, so that permittivity = 1 + 4 pi P/E,
# with P the dipole moment per volume and E the macroscopic field.
# Tests: integration of the cavity-wall charge, periodic coupled dipoles,
# and recalculation at shifted inputs. Also sized: liquid disorder and dispersion.
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc
from pyscf import gto, scf, tdscf

index = 1.333
density = 0.997          # g/cm^3
molar_mass = 18.015      # g/mol
wavelength_nm = 589.0    # yellow sodium light
bohr = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
hartree_ev = const.physical_constants["Hartree energy in eV"][0]


def number_density(rho):
    return rho / molar_mass * const.N_A * 1e-24


def polarizability(n, rho):
    return 3 * (n**2 - 1) / (n**2 + 2) / (4 * np.pi * number_density(rho))


N = number_density(density)
alpha = polarizability(index, density)

# Field inside a spherical cavity, from its wall charge -cos(theta), for P = 1
nodes, node_weights = np.polynomial.legendre.leggauss(60)
phi = np.arange(120) * 2 * np.pi / 120
cos_t, phi_grid = np.meshgrid(nodes, phi, indexing="ij")
sin_t = np.sqrt(1 - cos_t**2)
wall = np.stack([sin_t * np.cos(phi_grid), sin_t * np.sin(phi_grid), cos_t], -1)
area = node_weights[:, None] * np.full_like(phi_grid, 2 * np.pi / 120)


def cavity_field(point):
    sep = np.asarray(point) - wall
    dist = np.linalg.norm(sep, axis=-1)
    return np.sum((-cos_t * area / dist**3)[..., None] * sep, axis=(0, 1))


center_field = cavity_field([0.0, 0.0, 0.0])
lorentz = np.array([0, 0, 4 * np.pi / 3])
assert np.allclose(center_field, lorentz, atol=1e-9)
assert np.allclose(cavity_field([0.2, -0.1, 0.3]), lorentz, atol=1e-7)
# Isotropic neighbours with equal dipoles: mean of 3 cos^2 - 1 vanishes
assert abs(np.sum(area * (3 * cos_t**2 - 1))) < 1e-10


def dipole_tensor(pos, box, kappa_box=4.0):
    """Periodic dipole-field tensor by Ewald sums, at given macroscopic field."""
    count, volume, kappa = len(pos), box**3, kappa_box / box
    sep = pos[:, None] - pos[None]
    sep -= box * np.rint(sep / box)
    unit = np.eye(3)
    tensor = np.zeros((count, count, 3, 3))
    for shift in product((-1, 0, 1), repeat=3):
        r = sep + box * np.array(shift)
        r2 = np.sum(r**2, axis=-1)
        is_self = r2 < 1e-12
        r2 = np.where(is_self, 1.0, r2)
        d = np.sqrt(r2)
        gauss = 2 * kappa / np.sqrt(np.pi) * np.exp(-kappa**2 * r2) / r2
        b = erfc(kappa * d) / d**3 + gauss
        c = 3 * erfc(kappa * d) / d**5 + gauss * (2 * kappa**2 + 3 / r2)
        b[is_self] = 0
        c[is_self] = 0
        tensor += c[..., None, None] * r[..., :, None] * r[..., None, :]
        tensor -= b[..., None, None] * unit
    grid = np.array([g for g in product(range(-6, 7), repeat=3) if any(g)])
    k = 2 * np.pi * grid / box
    k2 = np.sum(k**2, axis=1)
    weight = 4 * np.pi / volume * np.exp(-k2 / (4 * kappa**2)) / k2
    phase = pos @ k.T
    cosine, sine = np.cos(phase), np.sin(phase)
    for a in range(3):
        for e in range(3):
            w = weight * k[:, a] * k[:, e]
            tensor[:, :, a, e] -= (cosine * w) @ cosine.T + (sine * w) @ sine.T
    diag = np.arange(count)
    tensor[diag, diag] += 4 * kappa**3 / (3 * np.sqrt(np.pi)) * unit
    return tensor


def response_modes(tensor):
    """Eigenvalues and weights of the total dipole response, direction-averaged."""
    count = len(tensor)
    matrix = tensor.transpose(0, 2, 1, 3).reshape(3 * count, 3 * count)
    values, vectors = np.linalg.eigh((matrix + matrix.T) / 2)
    uniform = np.tile(np.eye(3), (count, 1))
    return values, np.sum((vectors.T @ uniform)**2, axis=1) / 3


def permittivity(a, modes, volume):
    values, weights = modes
    assert np.max(a * values) < 1
    return 1 + 4 * np.pi / volume * np.sum(weights * a / (1 - a * values))


count = 64
box = (count / N)**(1 / 3)
volume = box**3
spacing = box / 4
lattice = spacing * np.array(list(product(range(4), repeat=3)), dtype=float)
lattice_tensor = dipole_tensor(lattice, box)
assert np.allclose(lattice_tensor, dipole_tensor(lattice, box, 4.4), atol=1e-7)
lattice_factor = np.sum(lattice_tensor[0, :, 2, 2]) / N
assert abs(lattice_factor - 4 * np.pi / 3) < 1e-5
lattice_index = np.sqrt(permittivity(alpha, response_modes(lattice_tensor), volume))
assert abs(lattice_index - index) < 1e-6

# Disordered liquid: hard spheres sampled by Monte Carlo
diameter = 2.7           # angstrom, rough molecular diameter
rng = np.random.default_rng(7)
pos = lattice.copy()
fluid_modes, fluid_factors = [], []
for sweep in range(2200):
    steps = rng.uniform(-0.6, 0.6, (count, 3))
    for i in range(count):
        trial = pos[i] + steps[i]
        gap = pos - trial
        gap -= box * np.rint(gap / box)
        gap2 = np.einsum("ij,ij->i", gap, gap)
        gap2[i] = np.inf
        if gap2.min() > diameter**2:
            pos[i] = trial
    if sweep >= 400 and sweep % 30 == 0:
        tensor = dipole_tensor(pos, box)
        fluid_factors.append(np.einsum("ijaa->", tensor) / (3 * count * N))
        fluid_modes.append(response_modes(tensor))


def fluid_permittivity(a):
    return np.mean([permittivity(a, m, volume) for m in fluid_modes])


fluid_index = np.sqrt(fluid_permittivity(alpha))
alpha_fluid = brentq(lambda a: fluid_permittivity(a) - index**2, 1.0, 1.8)
single = [brentq(lambda a, m=m: permittivity(a, m, volume) - index**2, 1.0, 1.8)
          for m in fluid_modes]
fluid_error = np.std(single, ddof=1) / np.sqrt(len(single))
fluid_shift = 100 * (alpha_fluid / alpha - 1)
# Equal dipoles in the same disordered arrangements restore the Lorentz factor
assert np.allclose(fluid_factors, 4 * np.pi / 3, atol=1e-5)
assert abs(fluid_shift) < 5

# Rounding of the inputs: differential formula against recalculation
dn, drho = 0.0005, 0.0005
index_error = 6 * index * dn / ((index**2 - 1) * (index**2 + 2))
index_direct = (polarizability(index + dn, density)
                - polarizability(index - dn, density)) / (2 * alpha)
density_error = drho / density
density_direct = (polarizability(index, density - drho)
                  - polarizability(index, density + drho)) / (2 * alpha)
assert abs(index_error / index_direct - 1) < 1e-4
assert abs(density_error / density_direct - 1) < 1e-4

# Dispersion of one isolated molecule: time-dependent Hartree-Fock
bond, angle = 0.96, 104.5     # angstrom, degrees; rough geometry
half = np.radians(angle / 2)
x_h, z_h = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (x_h, 0, z_h)], ["H", (-x_h, 0, z_h)]],
            basis="aug-cc-pvdz", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
td = tdscf.TDHF(mf)
a_mat, b_mat = td.get_ab()
size = a_mat.shape[0] * a_mat.shape[1]
a_mat, b_mat = a_mat.reshape(size, size), b_mat.reshape(size, size)
occupied = mf.mo_coeff[:, mf.mo_occ > 0]
virtual = mf.mo_coeff[:, mf.mo_occ == 0]
position = mol.intor("int1e_r")
moments = np.einsum("xpq,pi,qa->xia", position, occupied, virtual).reshape(3, size)
vals, vecs = np.linalg.eigh(a_mat - b_mat)
root = (vecs * np.sqrt(vals)) @ vecs.T
omega2, modes = np.linalg.eigh(root @ (a_mat + b_mat) @ root)
strength = (moments @ root @ modes)**2


def molecular_alpha(omega):
    return 4 * np.sum(strength / (omega2 - omega**2), axis=1) * bohr**3


def dipole_in_field(field):
    calc = scf.RHF(mol)
    core = mf.get_hcore() + field * position[2]
    calc.get_hcore = lambda *args: core
    calc.conv_tol = 1e-11
    calc.kernel(dm0=mf.make_rdm1())
    assert calc.converged
    return calc.dip_moment(unit="AU", verbose=0)[2]


photon_ev = const.h * const.c / (wavelength_nm * 1e-9) / const.e
hf_static = molecular_alpha(0.0)
hf_optical = molecular_alpha(photon_ev / hartree_ev)
field = 0.002
finite_field = (dipole_in_field(field) - dipole_in_field(-field)) / (2 * field)
finite_field *= bohr**3
assert abs(finite_field - hf_static[2]) < 0.003
td.nstates = 3
td.kernel()
assert abs(np.min(td.e) - np.sqrt(omega2[0])) < 1e-4
dispersion = hf_optical.mean() / hf_static.mean()
assert 1 < dispersion < 1.06

# Two mistakes to compare with
no_local = (index**2 - 1) / (4 * np.pi * N)
rough_static = 80.0
wrong_static = 3 * (rough_static - 1) / (rough_static + 2) / (4 * np.pi * N)
assert abs(alpha - 1.47) < 0.005

print(f"refractive index n: {index:.3f}")
print(f"density: {density:.3f} g/cm^3")
print(f"molar mass: {molar_mass:.3f} g/mol")
print(f"Avogadro constant: {const.N_A:.6e} 1/mol")
print(f"number density: {N * 1e24:.4e} 1/cm^3")
print(f"number density N: {N:.6f} 1/angstrom^3")
print(f"mean spacing N^(-1/3): {spacing:.3f} angstrom")
print(f"n^2: {index**2:.6f}")
print(f"n^2 - 1: {index**2 - 1:.6f}")
print(f"n^2 + 2: {index**2 + 2:.6f}")
print(f"(n^2-1)/(n^2+2): {(index**2 - 1) / (index**2 + 2):.6f}")
print(f"3/(4 pi N): {3 / (4 * np.pi * N):.4f} angstrom^3")
print(f"polarizability volume: {alpha:.4f} angstrom^3")
print(f"polarizability: {alpha / bohr**3:.3f} a0^3")
print(f"SI polarizability: {4*np.pi*const.epsilon_0*alpha*1e-30:.4e} C m^2/V")
print(f"cavity field / [P/(4 pi eps0)], integrated: {center_field[2]:.6f}")
print(f"same factor from cubic dipole sum: {lattice_factor:.6f}")
print(f"4 pi/3: {4 * np.pi / 3:.6f}")
print(f"index returned by cubic coupled dipoles: {lattice_index:.6f}")
print(f"index rounding half-width: {dn:.4f}")
print(f"resulting error in polarizability: {100 * index_error:.3f} %")
print(f"density rounding half-width: {drho:.4f} g/cm^3")
print(f"resulting error in polarizability: {100 * density_error:.3f} %")
print(f"without local field: {no_local:.3f} angstrom^3")
print(f"excess without local field: {100 * (no_local / alpha - 1):.1f} %")
print(f"rough static relative permittivity: {rough_static:.0f}")
print(f"wrong value from static permittivity: {wrong_static:.2f} angstrom^3")
print(f"hard-sphere diameter (rough): {diameter:.1f} angstrom")
print(f"spheres per box: {count}; arrangements: {len(fluid_modes)}")
print(f"disordered liquid, equal-dipole factor: {np.mean(fluid_factors):.6f}")
print(f"disordered liquid, index at derived value: {fluid_index:.4f}")
print(f"disordered liquid, fitted polarizability: {alpha_fluid:.4f} angstrom^3")
print(f"its sampling standard error: {fluid_error:.4f} angstrom^3")
print(f"shift due to disorder: {fluid_shift:.2f} %")
print(f"wavelength: {wavelength_nm:.0f} nm")
print(f"photon energy: {photon_ev:.3f} eV")
print(f"molecule geometry (rough): {bond:.2f} angstrom, {angle:.1f} degrees")
print(f"Hartree-Fock static mean: {hf_static.mean():.4f} angstrom^3")
print(f"Hartree-Fock optical mean: {hf_optical.mean():.4f} angstrom^3")
print("Hartree-Fock static xx, yy, zz: "
      + ", ".join(f"{v:.3f}" for v in hf_static) + " angstrom^3")
print(f"finite-field check of zz: {finite_field:.3f} angstrom^3")
print(f"optical excess over static: {100 * (dispersion - 1):.2f} %")
print(f"static estimate from derived value: {alpha / dispersion:.3f} angstrom^3")
print("checks complete")
```

Output:

```
refractive index n: 1.333
density: 0.997 g/cm^3
molar mass: 18.015 g/mol
Avogadro constant: 6.022141e+23 1/mol
number density: 3.3328e+22 1/cm^3
number density N: 0.033328 1/angstrom^3
mean spacing N^(-1/3): 3.107 angstrom
n^2: 1.776889
n^2 - 1: 0.776889
n^2 + 2: 3.776889
(n^2-1)/(n^2+2): 0.205695
3/(4 pi N): 7.1631 angstrom^3
polarizability volume: 1.4734 angstrom^3
polarizability: 9.943 a0^3
SI polarizability: 1.6394e-40 C m^2/V
cavity field / [P/(4 pi eps0)], integrated: 4.188790
same factor from cubic dipole sum: 4.188790
4 pi/3: 4.188790
index returned by cubic coupled dipoles: 1.333000
index rounding half-width: 0.0005
resulting error in polarizability: 0.136 %
density rounding half-width: 0.0005 g/cm^3
resulting error in polarizability: 0.050 %
without local field: 1.855 angstrom^3
excess without local field: 25.9 %
rough static relative permittivity: 80
wrong value from static permittivity: 6.90 angstrom^3
hard-sphere diameter (rough): 2.7 angstrom
spheres per box: 64; arrangements: 60
disordered liquid, equal-dipole factor: 4.188790
disordered liquid, index at derived value: 1.3365
disordered liquid, fitted polarizability: 1.4599 angstrom^3
its sampling standard error: 0.0002 angstrom^3
shift due to disorder: -0.92 %
wavelength: 589 nm
photon energy: 2.105 eV
molecule geometry (rough): 0.96 angstrom, 104.5 degrees
Hartree-Fock static mean: 1.2105 angstrom^3
Hartree-Fock optical mean: 1.2302 angstrom^3
Hartree-Fock static xx, yy, zz: 1.347, 1.087, 1.198 angstrom^3
finite-field check of zz: 1.198 angstrom^3
optical excess over static: 1.63 %
static estimate from derived value: 1.450 angstrom^3
checks complete
```
